Dear colleague,

Your question was whether the isotope lifetime of a phonon in germanium may be used as its transport lifetime. Within the model below, the answer is yes if the masses on different sites are uncorrelated. Here is where this assumption enters, and what changes without it.

The premises are a Debye continuum with one sound velocity for all three polarizations, a uniform temperature gradient, and elastic mass scattering treated by Fermi's golden rule. Let W(θ) be the scattering rate per unit solid angle through the angle θ, summed over final polarizations. Write n₀ for the Bose occupation, φ for the deviation from it, and v for the group velocity. For elastic scattering the stimulated terms cancel, and the steady Peierls-Boltzmann equation reads

v·∇T ∂n₀/∂T = −∫ W(θ) [φ(q) − φ(q′)] dΩ′, with |q′| = |q|.

Try φ = −τ_tr v·∇T ∂n₀/∂T. Since W depends on θ alone, integrating W times the unit vector along q′ returns the unit vector along q times ∫ W cos θ dΩ. The trial form therefore solves the equation, with

1/τ_tr = ∫ W (1 − cos θ) dΩ, 1/τ = ∫ W dΩ,
τ_tr = τ/(1 − ⟨cos θ⟩).

Here τ is the single-mode lifetime and ⟨cos θ⟩ is the average weighted by W.

WHERE THE ASSUMPTION ENTERS

Let δ_i be the relative deviation of the mass at site R_i from the mean mass, and let g = ⟨δ_i²⟩. In the continuum both atoms of the germanium cell follow the same plane wave, so site i contributes an amplitude proportional to δ_i (e·e′) exp(ik·R_i), where k = q − q′ and e, e′ are the polarization vectors. Squaring and averaging over the disorder gives a rate proportional to g (e·e′)² S(k), with

S(k) = 1 + (1/g) Σ_j ⟨δ_0 δ_j⟩ exp(ik·R_j),

where j runs over the sites other than 0 and the sum is averaged over the two choices of sublattice for site 0. The three vectors e′ are orthonormal, so summing (e·e′)² over them gives 1, and W = S/(4πτ₀), where τ₀ is the lifetime for uncorrelated masses.

If the masses are uncorrelated, S = 1. The rate is then even in q′, ⟨cos θ⟩ = 0 and τ_tr = τ. With correlations, S(q − q′) and S(q + q′) can differ, and the cancellation between forward and backward scattering is lost.

THE FIRST CORRECTION

Let nearest neighbours have the mass correlation ⟨δ_0 δ_j⟩ = r g, and let more distant pairs have none. With four bonds d_j of length d,

S = 1 + r Σ_j cos(k·d_j) = 1 + 4r − (2/3) r k²d² + …

The k² term is isotropic because the bonds are tetrahedral. Inserting k² = 2q²(1 − cos θ) gives

4πτ₀ W = 1 + 4r − (4/3) r (qd)² (1 − cos θ) + …

The average of cos²θ over the sphere is 1/3, so to order (qd)²

τ_tr/τ − 1 = (4/9) r (qd)²/(1 + 4r).

Positive r, meaning that like masses cluster, favours forward scattering and makes τ_tr longer than τ. Negative r does the reverse.

HOW LARGE IT IS IN GERMANIUM

The natural isotope composition enters through g, which cancels from the ratio. What remains is r and qd. For qd, I count three Debye modes per atom, with 8 atoms per cubic cell of edge a and d = √3 a/4. The Debye wavevector then satisfies q_D d = (√3/4)(48π²)^(1/3) = 3.38, and the cell edge drops out. With the Debye temperature of 373 K listed by Råsander (2015), a phonon of 4 meV has qd = 0.420.

For an assumed correlation r = 0.05, the formula gives τ_tr/τ − 1 = 0.327 %. For r = −0.05 it gives −0.490 %. As a check, average the bond sum over crystal orientations, which turns it into 4 sin(kd)/(kd), and do the angular integrals without expanding. The two results become 0.319 % and −0.464 %.

For positive r there is also a ceiling that needs no assumed value. S is a mean square and cannot be negative. At k = (4π/a, 0, 0) each k·d_j equals ±π, so S = 1 − 4r and r ≤ 1/4. Since r/(1 + 4r) grows with r, the leading correction cannot exceed (qd)²/18, which is 0.980 % for this phonon.

The lifetime itself also changes. To the same order, τ/τ₀ = 1/[1 + 4r − (4/3) r (qd)²], which is 0.842 for r = 0.05. For this phonon, then, a correlation of r = ±0.05 changes the lifetime by a larger fraction than it changes the ratio τ_tr/τ.

With best regards